**Dudarev correction: on-site shifts and a hybridized four-level model**

For $U_{\rm eff}=U-J=4$ eV and a diagonal occupation matrix $n$ with entries 0.95 and 0.10, the potential $V=U_{\rm eff}(1/2-n)$ increases the on-site level separation by 3.4 eV. The program asserts that explicit orbital sums of the Hubbard energy minus double counting reproduce the Dudarev energy. It also asserts that finite differences of that energy reproduce the matrix potential and the 3.4 eV. In a model where each orbital couples to one partner level, it compares the first-order gap shift of 3.15 eV with the numerical slope from diagonalization. The full gap increase is 3.22 eV with the potential frozen and 3.54 eV after self-consistency, and the self-consistent occupations are asserted to agree with direct minimization of the total energy. A numerical search confirms the largest off-diagonal occupation, 0.212, at which the eigenvalues of $V$ are 3.8 eV apart. The uncorrected Hamiltonian is held fixed throughout, so the response of the semilocal potential and lattice relaxation are not included.

## Program and output

```python
"""
Result under test: the Dudarev correction
    E_U = (U_eff/2) * sum over spins of Tr(n - n^2),   U_eff = U - J,
gives the potential V = U_eff*(1/2 - n). For U_eff = 4 eV and a diagonal
occupation matrix n with entries 0.95 and 0.10, the on-site energies of the
two orbitals move apart by U_eff*(0.95 - 0.10) = 3.4 eV.

A four-level model in one spin channel (filled orbital f1 with an empty
partner c, empty orbital f2 with a filled partner p, two electrons) sizes
the effects of hybridization and self-consistency. Energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize

U_EFF = 4.0
N_FULL, N_EMPTY = 0.95, 0.10
HOPPING = 1.0
BARE_SEPARATION = 0.5
J_ROUGH = 0.5
TEMPERATURE = 300.0
rng = np.random.default_rng(7)


def dudarev_energy(n, u_eff=U_EFF):
    """Correction energy of one spin channel."""
    return 0.5 * u_eff * np.trace(n - n @ n).real


def dudarev_potential(n, u_eff=U_EFF):
    return u_eff * (0.5 * np.eye(len(n)) - n)


# Test: Hubbard energy minus double counting, by explicit orbital sums
u_test, j_test, n_orb = 5.3, 0.8, 7
occ = rng.uniform(0, 1, (2, n_orb))
hubbard = 0.0
for s in range(2):
    for a in range(n_orb):
        for b in range(n_orb):
            hubbard += 0.5 * u_test * occ[s, a] * occ[1 - s, b]
            if a != b:
                hubbard += 0.5 * (u_test - j_test) * occ[s, a] * occ[s, b]
total = occ.sum()
double_counting = 0.5 * u_test * total * (total - 1)
for s in range(2):
    spin_total = occ[s].sum()
    double_counting -= 0.5 * j_test * spin_total * (spin_total - 1)
dudarev_sum = sum(dudarev_energy(np.diag(occ[s]), u_test - j_test)
                  for s in range(2))
assert abs(hubbard - double_counting - dudarev_sum) < 1e-10

# Test: matrix potential against a finite difference of the energy
raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
unitary, _ = np.linalg.qr(raw)
n_matrix = unitary @ np.diag([0.9, 0.4, 0.15]) @ unitary.conj().T
raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
direction = raw + raw.conj().T
h = 1e-4
slope = (dudarev_energy(n_matrix + h * direction)
         - dudarev_energy(n_matrix - h * direction)) / (2 * h)
predicted = np.trace(dudarev_potential(n_matrix) @ direction).real
assert abs(slope - predicted) < 1e-8

# Main result, and its test by numerical slopes of the energy
n_given = np.diag([N_FULL, N_EMPTY])
v_given = dudarev_potential(n_given)
v_full, v_empty = v_given[0, 0], v_given[1, 1]
increase = v_empty - v_full
slopes = []
for k in range(2):
    step = np.zeros((2, 2))
    step[k, k] = h
    slopes.append((dudarev_energy(n_given + step)
                   - dudarev_energy(n_given - step)) / (2 * h))
assert abs(slopes[1] - slopes[0] - increase) < 1e-8
assert abs(slopes[1] - slopes[0] - 3.4) < 1e-8


# Hybridized model, basis order: f1, c, f2, p
def pair_offset(weight):
    """Orbital energy minus partner energy giving this orbital weight
    in the lower state of a coupled pair."""
    return HOPPING * (1 - 2 * weight) / np.sqrt(weight * (1 - weight))


e_f1, e_f2 = 0.0, BARE_SEPARATION
e_c = e_f1 - pair_offset(N_FULL)
e_p = e_f2 - pair_offset(N_EMPTY)
h_bare = np.diag([e_f1, e_c, e_f2, e_p])
h_bare[0, 1] = h_bare[1, 0] = HOPPING
h_bare[2, 3] = h_bare[3, 2] = HOPPING
LOCAL = np.ix_([0, 2], [0, 2])


def embed(v):
    full = np.zeros((4, 4))
    full[LOCAL] = v
    return full


def solve(hamiltonian):
    """Fill the two lowest levels; return gap, occupations, vectors."""
    levels, vectors = np.linalg.eigh(hamiltonian)
    density = vectors[:, :2] @ vectors[:, :2].T
    return levels[2] - levels[1], density[LOCAL], vectors


gap_bare, n_bare, vec_bare = solve(h_bare)
assert np.allclose(n_bare, n_given, atol=1e-10)
weight_homo = vec_bare[0, 1] ** 2
weight_lumo = vec_bare[2, 2] ** 2
assert weight_homo > 0.5 and weight_lumo > 0.5

# Test: first-order shift of the hybridized gap
first_order = weight_lumo * v_empty - weight_homo * v_full
gap_slope = (solve(h_bare + h * embed(v_given))[0]
             - solve(h_bare - h * embed(v_given))[0]) / (2 * h)
assert abs(gap_slope - first_order) < 1e-6

gap_frozen, _, vec_frozen = solve(h_bare + embed(v_given))
assert vec_frozen[0, 1] ** 2 > 0.5 and vec_frozen[2, 2] ** 2 > 0.5

# Self-consistent occupations
n_scf = n_bare.copy()
for _ in range(500):
    gap_scf, n_new, vec_scf = solve(h_bare + embed(dudarev_potential(n_scf)))
    change = np.abs(n_new - n_scf).max()
    n_scf = n_new
    if change < 1e-13:
        break
assert change < 1e-12
assert vec_scf[0, 1] ** 2 > 0.5 and vec_scf[2, 2] ** 2 > 0.5
v_scf = dudarev_potential(n_scf)
increase_scf = v_scf[1, 1] - v_scf[0, 0]


# Test: the same solution by direct minimization of the total energy
def density_from_angles(angles):
    a, b = angles
    orbitals = np.array([[np.cos(a), -np.sin(a), 0, 0],
                         [0, 0, -np.sin(b), np.cos(b)]])
    return orbitals.T @ orbitals


def model_energy(angles):
    density = density_from_angles(angles)
    return np.trace(density @ h_bare) + dudarev_energy(density[LOCAL])


best = minimize(model_energy, [0.2, 0.3], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-14, "maxiter": 2000})
n_direct = density_from_angles(best.x)[LOCAL]
# energy is flat at its minimum, so angles are good to about 1e-7
assert np.allclose(n_direct, n_scf, atol=1e-5)
assert n_scf[0, 0] > N_FULL and n_scf[1, 1] < N_EMPTY

# Largest off-diagonal occupation with eigenvalues of n between 0 and 1


def margin(m):
    eig = np.linalg.eigvalsh(np.array([[N_FULL, m], [m, N_EMPTY]]))
    return min(eig[0], 1 - eig[1])


m_search = brentq(margin, 0.0, 0.5, xtol=1e-13)
m_max = np.sqrt(min(N_FULL * N_EMPTY, (1 - N_FULL) * (1 - N_EMPTY)))
assert abs(m_search - m_max) < 1e-9
v_offdiag = dudarev_potential(np.array([[N_FULL, m_max], [m_max, N_EMPTY]]))
split_offdiag = np.ptp(np.linalg.eigvalsh(v_offdiag))

increase_with_j = (U_EFF - J_ROUGH) * (N_FULL - N_EMPTY)
kt = constants.k * TEMPERATURE / constants.e
thermal = 1 / (np.exp(gap_bare / (2 * kt)) + 1)

print("INPUTS")
print(f"U_eff = {U_EFF:.2f} eV")
print(f"occupations = {N_FULL:.2f} and {N_EMPTY:.2f} (no unit)")
print("ON-SITE RESULT")
print(f"correction energy, one spin = {dudarev_energy(n_given):.3f} eV")
print(f"shift of fuller orbital = {v_full:+.3f} eV")
print(f"shift of emptier orbital = {v_empty:+.3f} eV")
print(f"increase of on-site separation = {increase:.3f} eV")
print(f"on-site separation before = {BARE_SEPARATION:.3f} eV")
print(f"on-site separation after = {BARE_SEPARATION + increase:.3f} eV")
print("HYBRIDIZED MODEL")
print(f"coupling in each pair = {HOPPING:.2f} eV")
print(f"energies f1, c, f2, p = {e_f1:.3f}, {e_c:.3f}, "
      f"{e_f2:.3f}, {e_p:.3f} eV")
print(f"orbital weight, highest filled level = {weight_homo:.3f} (no unit)")
print(f"orbital weight, lowest empty level = {weight_lumo:.3f} (no unit)")
print(f"gap without correction = {gap_bare:.3f} eV")
print(f"first-order gap increase = {first_order:.3f} eV")
print(f"gap with frozen potential = {gap_frozen:.3f} eV")
print(f"gap increase, frozen potential = {gap_frozen - gap_bare:.3f} eV")
print("SELF-CONSISTENT MODEL")
print(f"occupations = {n_scf[0, 0]:.4f} and {n_scf[1, 1]:.4f} (no unit)")
print(f"on-site shifts = {v_scf[0, 0]:+.3f} and {v_scf[1, 1]:+.3f} eV")
print(f"increase of on-site separation = {increase_scf:.3f} eV")
print(f"gap = {gap_scf:.3f} eV")
print(f"gap increase = {gap_scf - gap_bare:.3f} eV")
print("OTHER NEGLECTED EFFECTS")
print(f"rough J = {J_ROUGH:.2f} eV")
print(f"on-site increase if 4 eV is U, not U_eff = {increase_with_j:.3f} eV")
print(f"largest off-diagonal occupation = {m_max:.4f} (no unit)")
print(f"splitting of V at that bound = {split_offdiag:.3f} eV")
print(f"temperature = {TEMPERATURE:.0f} K, kT = {kt:.4f} eV")
print(f"thermal occupation above uncorrected gap = {thermal:.1e} (no unit)")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
U_eff = 4.00 eV
occupations = 0.95 and 0.10 (no unit)
ON-SITE RESULT
correction energy, one spin = 0.275 eV
shift of fuller orbital = -1.800 eV
shift of emptier orbital = +1.600 eV
increase of on-site separation = 3.400 eV
on-site separation before = 0.500 eV
on-site separation after = 3.900 eV
HYBRIDIZED MODEL
coupling in each pair = 1.00 eV
energies f1, c, f2, p = 0.000, 4.129, 0.500, -2.167 eV
orbital weight, highest filled level = 0.950 (no unit)
orbital weight, lowest empty level = 0.900 (no unit)
gap without correction = 1.063 eV
first-order gap increase = 3.150 eV
gap with frozen potential = 4.287 eV
gap increase, frozen potential = 3.224 eV
SELF-CONSISTENT MODEL
occupations = 0.9746 and 0.0432 (no unit)
on-site shifts = -1.898 and +1.827 eV
increase of on-site separation = 3.725 eV
gap = 4.599 eV
gap increase = 3.537 eV
OTHER NEGLECTED EFFECTS
rough J = 0.50 eV
on-site increase if 4 eV is U, not U_eff = 2.975 eV
largest off-diagonal occupation = 0.2121 (no unit)
splitting of V at that bound = 3.800 eV
temperature = 300 K, kT = 0.0259 eV
thermal occupation above uncorrected gap = 1.2e-09 (no unit)
ALL CHECKS PASSED
```
